# Off-centre instability of two opposite-parity levels filled by two electrons

In a chalcogenide with a rock-salt-like parent structure, each cation can sit midway between its neighbours or move towards some of them. If all the cations move the same way, the displaced arrangement is polar. This problem asks when filled bonding states drive such a displacement, using the smallest model that can answer.

Let \(Q\) be the displacement of one sublattice against the other, equal in all cells, with energies counted per formula unit. At \(Q=0\) the site is an inversion centre. Two orbitals matter: an even one, \(g\), at energy \(-\Delta\), and an odd one, \(u\), at \(+\Delta\), with \(\Delta>0\) and gap \(G=2\Delta\). Two electrons of opposite spin occupy the lower level. The electrons are independent, the ions are classical and there is no macroscopic electric field.

## (a) Which couplings are linear in the displacement?

**Question.** Use inversion symmetry to find the electronic matrix to first order in \(Q\). Where do the second-order terms go?

**Solution.** Let \(V(\mathbf r;Q)\) be the potential felt by an electron. Inverting the electron position and the displacement together changes nothing:

\[
V(-\mathbf r;-Q)=V(\mathbf r;Q).
\]

Differentiating with respect to \(Q\) and setting \(Q=0\) gives

\[
-V'(-\mathbf r)=V'(\mathbf r),\qquad V'\equiv\left.\frac{\partial V}{\partial Q}\right|_{Q=0},
\]

so \(V'\) is odd. The densities \(|g|^2\) and \(|u|^2\) are even, hence \(\langle g|V'|g\rangle=\langle u|V'|u\rangle=0\). The product \(g^*u\) is odd, so \(F=\langle g|V'|u\rangle\) may differ from zero. The phases of the orbitals can be chosen to make \(F\) real. It is an energy per length. In the fixed basis \((g,u)\),

\[
h(Q)=\begin{pmatrix}-\Delta & FQ\\ FQ&\Delta\end{pmatrix}.
\]

At second order the diagonal elements gain \(\tfrac12a_gQ^2\) and \(\tfrac12a_uQ^2\). With two electrons in \(g\), the first contributes \(a_gQ^2\) to the total energy, which we include in a harmonic term \(\tfrac12K_0Q^2\). The difference \(a_u-a_g\) alters the gap by an amount of order \(Q^2\). Since the mixing energy is itself of order \(Q^2\), this affects the total energy first at order \(Q^4\). It cannot change the curvature at the centre, and we drop it. The displaced state found below does depend on this choice: its size and depth assume that \(|a_u-a_g|\) is much smaller than \(F^2/\Delta\) and that the coupling stays linear in \(Q\). A \(Q^3\) term in the coupling would also change the energy at order \(Q^4\).

The stiffness \(K_0\) also contains the repulsion of the ions and the second-order response of all other levels. It is therefore the stiffness with the \(g\)–\(u\) mixing switched off, and we take it to be positive.

## (b) What is the total energy?

**Question.** Find \(E(Q)\) for two electrons in the lower level.

**Solution.** The eigenvalues \(\varepsilon\) of \(h\) satisfy

\[
(-\Delta-\varepsilon)(\Delta-\varepsilon)-F^2Q^2=\varepsilon^2-\Delta^2-F^2Q^2=0,
\]

so \(\varepsilon_\pm=\pm s\) with \(s(Q)=\sqrt{\Delta^2+F^2Q^2}\). Spin allows both electrons to occupy \(\varepsilon_-\). Adding the harmonic energy,

\[
E(Q)=\tfrac12K_0Q^2-2\sqrt{\Delta^2+F^2Q^2}.
\]

The first term opposes displacement. The second favours it, because mixing pushes the filled level down.

## (c) When is the centre unstable?

**Question.** Find the curvature at \(Q=0\) and the criterion. Check the factor of two by a two-electron calculation, and say what other occupations would do.

**Solution.** For small \(Q\),

\[
s=\Delta\left(1+\frac{F^2Q^2}{2\Delta^2}-\frac{F^4Q^4}{8\Delta^4}+\dots\right).
\]

Multiplying by \(-2\) and adding the harmonic term,

\[
E(Q)=-2\Delta+\frac12\left(K_0-\frac{2F^2}{\Delta}\right)Q^2+\frac{F^4}{4\Delta^3}Q^4+\dots
\]

The curvature is \(K_0-2F^2/\Delta\). Define

\[
\lambda=\frac{2F^2}{K_0\Delta}=\frac{4F^2}{K_0G}.
\]

The curvature is then \(K_0(1-\lambda)\), and the centre is locally unstable for \(\lambda>1\). At \(\lambda=1\) the quadratic term vanishes, but the positive quartic term still holds the system at the centre. Within this model the instability criterion is therefore

\[
\boxed{\;\frac{4F^2}{G}>K_0\;}
\]

No degeneracy is needed, but a finite gap requires a finite coupling strength. This is the difference from a true Jahn–Teller problem: as \(\Delta\to0\), the electronic energy becomes \(-2|FQ|\), which is linear in \(|Q|\) and defeats any finite \(K_0\).

For the two-electron check, start from the configuration \(|gg\rangle\). The coupling acts on one electron at a time and reaches the singlet \(|S\rangle=(|gu\rangle+|ug\rangle)/\sqrt2\):

\[
\langle gg|h_1+h_2|S\rangle=\frac{FQ+FQ}{\sqrt2}=\sqrt2\,FQ.
\]

The excitation costs \(2\Delta\). Second-order perturbation theory lowers the energy by \((\sqrt2FQ)^2/(2\Delta)=F^2Q^2/\Delta\), which reproduces the electronic part of the expansion.

With \(n_-\) electrons in the lower level and \(n_+\) in the upper, the electronic energy is \(-(n_--n_+)s\). The softening of the curvature is thus

\[
(n_--n_+)\frac{F^2}{\Delta}.
\]

One electron supplies half the softening of two. Equal occupation supplies none, whether there is one electron in each level or both levels are full. Filled states drive the displacement by mixing with empty ones.

## (d) Is the criterion also a global one, and where does the system go?

**Question.** Show whether a distant minimum can exist for \(\lambda\le1\). For \(\lambda>1\), find the displacement, well depth, curvature, gap and orbital composition at the minimum.

**Solution.** Put \(w=Q^2\ge0\). Then

\[
\frac{dE}{dw}=\frac{K_0}{2}-\frac{F^2}{\sqrt{\Delta^2+F^2w}},\qquad
\frac{d^2E}{dw^2}=\frac{F^4}{2(\Delta^2+F^2w)^{3/2}}>0.
\]

The slope increases with \(w\), and its value at \(w=0\) is \(\tfrac12K_0(1-\lambda)\). If \(\lambda\le1\), the slope is positive for every \(w>0\), so the centre is the global minimum. If \(\lambda>1\), the slope starts negative and crosses zero once, where

\[
s(Q_0)=\frac{2F^2}{K_0}=\lambda\Delta .
\]

Squaring gives \(\Delta^2+F^2Q_0^2=\lambda^2\Delta^2\), hence

\[
Q_0=\frac{\Delta}{|F|}\sqrt{\lambda^2-1},
\]

with equivalent minima at \(\pm Q_0\). For the depth, use \(K_0=2F^2/(\lambda\Delta)\):

\[
\tfrac12K_0Q_0^2=\frac{F^2}{\lambda\Delta}\,\frac{\Delta^2}{F^2}(\lambda^2-1)=\Delta\left(\lambda-\frac1\lambda\right).
\]

Since \(E(0)=-2\Delta\) and \(E(Q_0)=\Delta(\lambda-1/\lambda)-2\lambda\Delta\),

\[
W=E(0)-E(Q_0)=\Delta\left(\lambda-2+\frac1\lambda\right)=\Delta\frac{(\lambda-1)^2}{\lambda}.
\]

The second derivative at general \(Q\) is

\[
E''(Q)=K_0-\frac{2F^2}{s}+\frac{2F^4Q^2}{s^3}=K_0-\frac{2F^2\Delta^2}{s^3}.
\]

At \(s=\lambda\Delta\) the last term equals \(2F^2/(\lambda^3\Delta)=K_0/\lambda^2\), so

\[
E''(Q_0)=K_0\left(1-\frac1{\lambda^2}\right)>0.
\]

The gap at the minimum is \(2s=\lambda G\), larger than before. Let \(p\) be the weight of \(u\) in the filled orbital. The derivative of an eigenvalue with respect to a parameter is the expectation value of the derivative of the matrix. Applied to \(\Delta\), this gives

\[
-\frac{\Delta}{s}=\frac{\partial\varepsilon_-}{\partial\Delta}=-(1-p)+p,
\qquad p=\frac12\left(1-\frac{\Delta}{s}\right),
\]

so \(p=\tfrac12(1-1/\lambda)\) at the minimum.

Two limits are useful. Just above threshold, \(Q_0\approx(\Delta/|F|)\sqrt{2(\lambda-1)}\) and \(W\approx\Delta(\lambda-1)^2\): the displacement grows continuously from zero, and the depth grows more slowly. For \(\lambda\gg1\), \(Q_0\to2|F|/K_0\) and \(p\to\tfrac12\).

The global statement depends on the harmonic lattice energy. As a counterexample, set \(F=\Delta=1\), \(\lambda=0.95\), and add \(-\tfrac12Q^4+\tfrac15Q^6\). The curvature at the centre is still positive. Yet

\[
E(1)=\frac1{0.95}-\frac12+\frac15-2\sqrt2\approx-2.08,
\]

which lies below \(E(0)=-2\). With a softening quartic lattice term, the system can prefer a displaced position before the centre becomes locally unstable.

## (e) How do interaction, a spread of gaps and temperature enter?

**Question.** Adapt the local criterion to each case, holding \(F\) and \(K_0\) fixed.

**Solution.** Suppose first that electron interaction changes the excitation energy of \(|S\rangle\) from \(G\) to \(E_S\), and that the mixing it causes between \(|gg\rangle\) and \(|uu\rangle\) can be neglected. The perturbation sum of part (c) becomes \(-2F^2Q^2/E_S\), and the criterion is \(4F^2/E_S>K_0\). The relevant energy is the singlet excitation energy: electron–hole attraction lowers it and favours displacement, while exchange between the two orbitals raises it and opposes displacement. For real orbitals the matrix element between \(|gg\rangle\) and \(|uu\rangle\) is the exchange integral \(X\) itself, so neglecting the mixing is consistent only when exchange is negligible. If \(|gg\rangle\) and \(|uu\rangle\) lie \(2G\) apart, the ground state becomes \(\cos\theta\,|gg\rangle-\sin\theta\,|uu\rangle\) with \(\tan2\theta=X/G\). Both configurations couple to \(|S\rangle\) by \(\sqrt2FQ\), so the softening is \(4F^2(\cos\theta-\sin\theta)^2/E_S=4F^2(1-\sin2\theta)/E_S\). This further reduction, by a fraction of about \(X/G\), is as large as the one caused by the rise of \(E_S\).

If the filled states have a range of gaps with equal coupling, their softenings are averaged and \(1/G\) becomes \(\langle1/G\rangle\). For a uniform distribution between \(G_1\) and \(G_2\),

\[
\left\langle\frac1G\right\rangle=\frac{\ln(G_2/G_1)}{G_2-G_1}.
\]

Now let the cells exchange electrons at electronic temperature \(T\), with two electrons per cell on average. The symmetry of the levels puts the chemical potential at zero, and the electronic free energy per cell is

\[
A=-2k_BT\left[\ln(1+e^{s/k_BT})+\ln(1+e^{-s/k_BT})\right],
\]

\[
\frac{dA}{ds}=-2\tanh\frac{s}{2k_BT}.
\]

Since \(s\approx\Delta+F^2Q^2/(2\Delta)\), the curvature at the centre is

\[
K_0-\frac{2F^2}{\Delta}\tanh\frac{\Delta}{2k_BT}.
\]

Thermal excitation weakens the instability by filling the upper level, appreciably so when \(k_BT\) is comparable with \(\Delta\).

## (f) A worked case with a displacement like that of GeTe

**Question.** Take \(G=3\) eV, \(F=35\) eV/nm and \(K_0=1350\) eV/nm². Is the centre stable, and what is the displaced state?

**Solution.** These are round, illustrative values that give a displacement of the size seen in GeTe. They are not derived from that compound. The electronic softening is

\[
\frac{2F^2}{\Delta}=\frac{2(35)^2}{1.5}=1633\ \text{eV/nm}^2,
\qquad
\lambda=\frac{1633}{1350}=1.21.
\]

The curvature at the centre is \(1350-1633=-283\) eV/nm², so the centre is unstable. With the same \(K_0\), one electron would give \(\lambda=0.60\) and a stable centre. With \(F\) and \(K_0\) fixed, the critical gap is \(4F^2/K_0=3.63\) eV. A root search on the curvature of the numerically diagonalized model gives the same value.

At the minimum,

\[
Q_0=\frac{1.5}{35}\sqrt{1.2099^2-1}=0.0292\ \text{nm},
\]

\[
W=1.5\,\frac{(0.2099)^2}{1.2099}\ \text{eV}\approx54.6\ \text{meV}.
\]

A numerical search for the minimum returns 0.02919 nm and 54.61 meV. The curvature there is 428 eV/nm², and the filled orbital has 8.7% odd character. The gap has opened to 3.63 eV. This equals the critical gap because \(\lambda G=4F^2/K_0\).

The depth is a small difference between larger energies. The electrons gain \(2\Delta(\lambda-1)\approx0.630\) eV, while the lattice costs \(\tfrac12K_0Q_0^2\approx0.575\) eV. At fixed \(\Delta\),

\[
\frac{d\ln W}{d\ln\lambda}=\frac{2\lambda}{\lambda-1}-1=\frac{\lambda+1}{\lambda-1}\approx10.5.
\]

A 1% change in \(\lambda\) changes the depth by about 10%. The sign of the curvature is therefore a firmer result than the depth, although lowering \(F\) by just over 9% would reverse it.

## (g) How far can these numbers be trusted?

**Question.** Estimate the main neglected effects for this case and compare the model with the real material.

**Solution.** Consider first the steep repulsion between ions. Replace the harmonic energy by

\[
K_0\rho^2\left[\cosh(Q/\rho)-1\right]=\tfrac12K_0Q^2+\frac{K_0}{24\rho^2}Q^4+\dots
\]

with \(\rho=0.03\) nm. The curvature at the centre, and so the local criterion, is unchanged. The displacement falls to 0.021 nm and the depth to 31 meV, reductions of 28% and 44% relative to the harmonic model. This estimate assumes motion straight towards one neighbour and treats all of \(K_0\) as repulsive. For the same total displacement along a body diagonal, each axis carries \(Q/\sqrt3\), and the summed quartic term is three times smaller.

Three electronic corrections are moderate. An attraction of 0.16 eV, estimated from two charges 0.3 nm apart in a medium of relative permittivity 30, raises \(\lambda\) to 1.28. A uniform spread of gaps from 2 to 4 eV gives 1.26. A hole density of \(5\times10^{20}\) cm\(^{-3}\) in a cell of 0.054 nm³ removes \(x=0.027\) electrons per cell from the lower level. If these electrons have the mean gap, this multiplies \(\lambda\) by \(1-x/2\), giving 1.19; holes at a band edge with a smaller gap \(G_h\) remove more of the softening, \(2xF^2/G_h\) at equal coupling, which exceeds the 283 eV/nm² margin for \(G_h\) below about 0.23 eV. None of the three shifts evaluated here reverses the instability, but the sensitivity found in part (f) turns a few per cent in \(\lambda\) into tens of per cent in depth. Exchange between the two orbitals is not included here. It lowers \(\lambda\), and with the mixing of part (e) included, an exchange integral of about 0.28 eV (0.35 eV together with the attraction) would make the centre stable.

The electrical boundary condition matters more than the three electronic corrections just computed. Let each cell of volume \(v\) carry a dipole \(ZeQ\), with a rough effective charge \(Z=5\). In an unscreened film polarized along its normal, the field is \(-P/(\epsilon_0\epsilon_r)\), where \(P=ZeQ/v\) and \(\epsilon_r=30\) is the permittivity due to the electrons alone. The resulting force on the mode adds a stiffness

\[
\frac{Z^2e^2}{\epsilon_0\epsilon_rv}=279\ \text{eV/nm}^2,
\]

almost equal to the 283 eV/nm² by which the centre was unstable. Then \(\lambda=1.003\), but this near-cancellation is an accident of the rough inputs: \(Z=4\) gives 1.07 and \(Z=6\) gives 0.93, so the field is strong enough to decide the outcome and its sign is not determined here. With \(Z\) held constant, the polarization at the original \(Q_0\) is 43 µC/cm² and the unscreened field would be 16 MV/cm, far more than a narrow-gap semiconductor can be expected to sustain. Mobile holes can supply part of the screening. A layer 5.4 nm thick contains enough of them to match the polarization charge, but emptying it completely would take a voltage of about 4.4 V, several times the fundamental gap of GeTe, which is well below 1 eV. Full screening therefore needs other charge as well, for example from electrodes. The zero-field result therefore applies to screened films, or to polarization lying in the plane of an extended film.

For ionic motion, the Ge–Te reduced mass of 46.3 u gives a harmonic quantum of 19.7 meV at the minimum. The zero-point energy in the full well is 9.6 meV, or 18% of its depth. With steep repulsion it is 10.3 meV, or one third of the reduced depth. If one cell could move alone, its tunnel splitting would be \(2.6\times10^{-4}\) meV in the harmonic-lattice well and 0.09 meV with steep repulsion. Cells in a crystal are coupled, so neither value is a prediction for a domain.

At 300 K, \(k_BT=25.9\) meV. The depth is 2.1 times this energy, or 1.2 times with steep repulsion. An isolated cell would not remain reliably on one side; lasting polar order requires coupling between cells. Electronic excitation across the model gap is irrelevant here, since it reduces the softening by a fraction of about \(10^{-25}\).

Real GeTe has a rock-salt-derived polar structure at room temperature, with a sublattice shift of roughly 0.03 nm along a body diagonal. The model's displacement is similar because of the parameters chosen, so the agreement is not a test of the model. The 3 eV gap stands for an assumed mean separation of bonding and antibonding states; the fundamental gap of GeTe is well below 1 eV. The hole density used is typical of this strongly p-type material. Even with full screening the model's well depth is uncertain. Steep repulsion removes 44% of it for motion along one axis, and about half as much along a body diagonal if the electronic energy is unchanged. The electronic corrections computed above can change it by tens of per cent, and exchange could remove the well altogether. The polar distortion of GeTe disappears at roughly 700 K, a temperature that a one-cell well depth cannot predict, because it also depends on the coupling between cells. The numerical output lists the inputs and the main results.

## Numbers as computed

```
gap G = 3.00 eV, half-gap D = 1.50 eV
coupling F = 35.0 eV/nm
bare stiffness K0 = 1350 eV/nm^2
electronic softening 2F^2/D = 1633.3 eV/nm^2
curvature at centre, formula = -283.3 eV/nm^2
curvature at centre, numeric = -283.3 eV/nm^2
lambda = 1.2099 (no unit)
lambda with one electron = 0.6049 (no unit)
critical gap, formula = 3.630 eV
critical gap, root search = 3.630 eV
displacement Q0, formula = 0.02919 nm
displacement Q0, numeric = 0.02919 nm
well depth, formula = 54.61 meV
well depth, numeric = 54.61 meV
curvature at minimum = 427.7 eV/nm^2
gap at minimum = 3.630 eV
odd weight in filled orbital = 0.0867 (no unit)
repulsion length rho = 0.030 nm
steep repulsion: displacement = 0.02115 nm
steep repulsion: depth = 30.77 meV
relative permittivity = 30, pair distance = 0.3 nm
electron-hole attraction = 0.160 eV
lambda with attraction = 1.2780 (no unit)
gap spread from 2.0 to 4.0 eV
lambda with gap spread = 1.2579 (no unit)
hole density = 5.0e+20 cm^-3
cell volume = 0.054 nm^3
holes per cell = 0.0270 (no unit)
lambda with holes = 1.1935 (no unit)
effective charge = 5.0 e
polarization at Q0 = 43.3 uC/cm^2
unscreened field at Q0 = 16.3 MV/cm
stiffness added by field = 279.2 eV/nm^2
lambda in unscreened film = 1.0025 (no unit)
hole layer that screens P = 5.40 nm
masses Ge, Te = 72.6, 127.6 u; reduced = 46.27 u
phonon quantum at minimum = 19.66 meV
zero-point energy in well = 9.60 meV
one-cell tunnel splitting = 2.63e-04 meV
steep repulsion: zero-point = 10.28 meV
steep repulsion: splitting = 8.74e-02 meV
thermal energy at 300 K = 25.85 meV
depth / thermal energy = 2.11 (no unit)
steep depth / thermal energy = 1.19 (no unit)
thermal loss of softening = 1.3e-25 (no unit)
```
